# When Perpendicular Lamellae Beat Strained Parallel Lamellae Between Selective Walls: a program that tests the result

```python
"""Wall-selectivity threshold for perpendicular versus parallel lamellae.

Result under test: a symmetric diblock film of thickness D between identical
rigid walls prefers perpendicular lamellae to A-wetting parallel lamellae when
    gB - gA < g * min_n (d-n)^2 (d+2n) / n^2,     d = D/L0, n = 1, 2, ...
g: A/B interfacial tension; gA, gB: wall tensions; L0: bulk period.
Units: nm, mN/m, zJ (1 mN/m * nm^2 = 1 zJ), MPa (1 mN/m / nm = 1 MPa).
"""
import numpy as np
from scipy.constants import k as boltzmann
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough typical inputs for a long PS-b-PMMA-like copolymer
N, b, v, chi, T = 1000, 0.70, 0.16, 0.04, 463.0
D = 105.0
bulk_modulus = 1000.0            # MPa, rough size for a polymer melt
trial_selectivities = (0.2, 0.6)  # mN/m
kT = boltzmann * T * 1e21        # zJ

# Derived closed forms
g = kT / v * b * np.sqrt(chi / 6)
xi = b / np.sqrt(6 * chi)
L0 = (32 * g * N**2 * b**2 * v / (np.pi**2 * kT))**(1 / 3)


def strain_ratio(d, n):
    """Strain energy per film area over g, for n periods in the gap."""
    return (d - n)**2 * (d + 2 * n) / n**2


def threshold_ratio(d):
    return min(strain_ratio(d, n) for n in range(1, int(d) + 3))


# --- Interface: minimize the gradient functional on a grid, phi = sin^2(theta)
dx = 0.05 * xi
x = np.arange(-160, 161) * dx


def interface_energy(inner):
    theta = np.concatenate(([0.0], inner, [np.pi / 2]))
    diff = np.diff(theta)
    energy = b**2 / 6 * np.sum(diff**2) / dx
    energy += chi / 4 * dx * np.sum(np.sin(2 * theta)**2)
    grad = b**2 / 3 * (diff[:-1] - diff[1:]) / dx
    grad += chi / 2 * dx * np.sin(4 * inner)
    return energy / (chi * b), grad / (chi * b)


ramp = np.clip((x[1:-1] / (2 * xi) + 1) / 2, 0, 1) * np.pi / 2
sol = minimize(interface_energy, ramp, jac=True, method="L-BFGS-B",
               options=dict(maxiter=10000, maxfun=20000, ftol=1e-15, gtol=1e-9))
g_numeric = sol.fun * chi * b * kT / v
phi = np.sin(np.concatenate(([0.0], sol.x, [np.pi / 2])))**2
# tolerances cover the second-order grid error
assert abs(g_numeric / g - 1) < 2e-3
assert abs(np.max(np.diff(phi)) / dx * 2 * xi - 1) < 5e-3

# --- Block stretching: path inequality, uniform filling, mean energy
m_grid = 400
diag = np.full(m_grid, 2.0 * m_grid**2)
off = np.full(m_grid - 1, -1.0 * m_grid**2)
off[0] *= np.sqrt(2)             # half mass at the free chain end
lowest = eigh_tridiagonal(diag, off, eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
assert abs(lowest / (np.pi / 2)**2 - 1) < 1e-4
for z in (0.1, 0.4, 0.8):
    filling = quad(lambda e: e / np.sqrt(1 + e) * 2 / np.pi / np.sqrt(e + z),
                   z, 1, weight="alg", wvar=(-0.5, -0.5))[0]
    assert abs(filling - 1) < 1e-7


def path_energy(end):
    """Elastic energy of a quarter-cosine path, unit block, unit height."""
    return quad(lambda s: 1.5 * (end * np.pi / 2 * np.sin(np.pi * s / 2))**2,
                0, 1)[0]


stretch = quad(lambda e: e / np.sqrt(1 + e) * path_energy(e), 0, 1,
               weight="alg", wvar=(0, -0.5))[0]
assert abs(stretch - np.pi**2 / 8) < 1e-7
bound = 1.5 * lowest / 3         # path inequality with uniform filling
assert abs(bound / stretch - 1) < 1e-4


# --- Bulk lamellae, built from the numerical stretching coefficient
def bulk_density(L):
    per_chain = 2 * kT * stretch * (L / 4)**2 / (N / 2 * b**2)
    return 2 * g / L + per_chain / (N * v)


best = minimize_scalar(bulk_density, bounds=(5, 200), method="bounded",
                       options=dict(xatol=1e-9))
assert abs(best.x / L0 - 1) < 1e-5
assert abs(best.fun / (3 * g / L0) - 1) < 1e-8


# --- Parallel film: sheets of free thickness relax to equal thickness
def sheet_energy(h):
    chains = h / (N * v)
    return g + chains * 2 * kT * stretch * (h / 2)**2 / (N / 2 * b**2)


start = np.array([0.5, 1.4, 0.8, 1.3]) * D / 4
relaxed = minimize(lambda h: np.sum(sheet_energy(h)), start, method="SLSQP",
                   bounds=[(1, D)] * 4, options=dict(ftol=1e-13, maxiter=500),
                   constraints=dict(type="eq", fun=lambda h: np.sum(h) - D))
assert relaxed.success
assert np.max(np.abs(relaxed.x - D / 4)) < 1e-2 * D / 4


# --- Threshold from direct comparison of total energies
def perpendicular_minus_parallel(gap, selectivity):
    gA, gB = 1.0, 1.0 + selectivity
    perpendicular = gap * best.fun + gA + gB
    parallel = []
    for m in range(1, 2 * int(gap / L0) + 6):
        walls = min(2 * gA, 2 * gB) if m % 2 == 0 else gA + gB
        parallel.append(m * sheet_energy(gap / m) + walls)
    return perpendicular - min(parallel)


for d_test in (0.63, 0.8, 1.21, 1.39, 1.7, 2.2, 2.44, 2.8, 3.37, 5.6):
    direct = brentq(lambda s: perpendicular_minus_parallel(d_test * L0, s),
                    0, 3 * g, xtol=1e-12)
    assert abs(direct / g - threshold_ratio(d_test)) < 1e-6
    assert perpendicular_minus_parallel(d_test * L0, 0.9 * direct) < 0
    assert perpendicular_minus_parallel(d_test * L0, 1.1 * direct) > 0
# unlike blocks at the two walls: a tie at a half-integer gap
tie = 5 * sheet_energy(2.5 * L0 / 5) - 2.5 * L0 * best.fun
assert abs(tie) < 1e-6 * g
d_scan = np.linspace(0.5, 12, 4601)
s_scan = np.array([threshold_ratio(d) for d in d_scan])
assert s_scan.max() < 1


# --- Mixed film: flat slab at a wall, perpendicular lamellae beyond it
def slab_excess(selectivity):
    t = np.linspace(0.1 * L0, 0.95 * D, 4000)
    strain = min(np.min(m * sheet_energy(t / m) - best.fun * t)
                 for m in range(1, 6))
    return strain + g / 2 - selectivity / 2


assert slab_excess(0.95 * g) > 0 and slab_excess(1.05 * g) < 0


# --- Worst gaps and limiting laws
def worst_gap(n):
    return (2 * n**2 * (n + 1)**2 / (2 * n + 1))**(1 / 3)


for n in (1, 2, 3, 4):
    inside = (d_scan > n) & (d_scan < n + 1)
    d_peak = d_scan[inside][np.argmax(s_scan[inside])]
    assert abs(d_peak - worst_gap(n)) < 0.003   # scan spacing 0.0025
d_far = worst_gap(100)
assert abs(threshold_ratio(d_far) * 4 * d_far / 3 - 1) < 0.01
assert abs(threshold_ratio(3.01) / (3 * 0.01**2 / 3) - 1) < 0.01

# --- Example
d = D / L0
ratio = threshold_ratio(d)
threshold = ratio * g
n_best = min(range(1, 8), key=lambda n: strain_ratio(d, n))
n_low = int(d)
odd_strain = g * strain_ratio(d, n_low + 0.5)
low_trial = trial_selectivities[0]
cross = worst_gap(n_low)
edge_low = L0 * brentq(lambda y: g * strain_ratio(y, n_low) - low_trial,
                       n_low, cross)
edge_high = L0 * brentq(lambda y: g * strain_ratio(y, n_low + 1) - low_trial,
                        cross, n_low + 1)
for gap, sign in ((edge_low - 0.1, 1), (edge_low + 0.1, -1),
                  (edge_high - 0.1, -1), (edge_high + 0.1, 1)):
    assert sign * perpendicular_minus_parallel(gap, low_trial) > 0

# --- Neglected: interface bending at the walls (fixed junction density,
# total A volume not conserved, which overstates the gain)
junctions = L0 / 2 / (N * v)


def brush_pair(u):
    heights = (L0 / 4 + u)**2 + (L0 / 4 - u)**2
    return junctions * kT * stretch * heights / (N / 2 * b**2)


step = 0.1
spring = (brush_pair(step) - 2 * brush_pair(0) + brush_pair(-step)) / step**2
assert abs(spring / (16 * g / L0**2) - 1) < 1e-5
points, dz = 3000, 3 * L0 / 3000
band = np.zeros((3, points))
band[0, 1:] = band[2, :-1] = -g / dz
band[1] = 2 * g / dz + spring * dz
band[1, 0] = g / dz + spring * dz / 2
force = np.zeros(points)
force[0] = threshold
shift = solve_banded((1, 1), band, force)
bend_gain = 2 * (2 / L0) * 0.5 * threshold * shift[0]   # two walls
assert abs(bend_gain / (threshold**2 / (2 * g)) - 1) < 1e-3
threshold_bent = g * (1 - np.sqrt(1 - 2 * ratio))
assert abs(threshold_bent - threshold_bent**2 / (2 * g) - threshold) < 1e-9


# --- Neglected: junction-localization entropy, compared at the same D/L
def density_log(L):
    return bulk_density(L) + kT / (N * v) * np.log(L / L0)


best_log = minimize_scalar(density_log, bounds=(0.5 * L0, 1.5 * L0),
                           method="bounded", options=dict(xatol=1e-9))
L_log = best_log.x
threshold_log = min(d * L_log * (density_log(d * L_log / n) - best_log.fun)
                    for n in range(1, 8))

# --- Neglected: contact-line tension, compressibility, thermal energy
line_kill = threshold * L0 / 4   # zJ/nm = pN
line_odd = odd_strain * L0 / 4
lam = d / n_best
stress = g / L0 * (2 * lam**2 - 2 / lam)
h = 1e-4
slope = (bulk_density(L0 * (lam + h)) - bulk_density(L0 * (lam - h))) / (2 * h)
assert abs(lam * slope / stress - 1) < 1e-5
compress = D * stress**2 / (2 * bulk_modulus)

print(f"segments per chain N = {N}")
print(f"statistical segment length b = {b:.2f} nm")
print(f"segment volume v = {v:.2f} nm^3")
print(f"interaction parameter chi = {chi:.3f}; chi*N = {chi*N:.0f}")
print(f"temperature = {T:.0f} K; kT = {kT:.3f} zJ")
print(f"stretching coefficient by quadrature = {stretch:.6f}")
print(f"interfacial tension g, formula = {g:.3f} mN/m")
print(f"interfacial tension g, grid = {g_numeric:.3f} mN/m")
print(f"interface half-width xi = {xi:.2f} nm; 2 xi/L0 = {2*xi/L0:.3f}")
print(f"bulk period L0 = {L0:.2f} nm")
print(f"bulk energy density 3g/L0 = {3*g/L0:.4f} MPa")
print(f"bulk energy per chain = {3*g/L0*N*v/kT:.2f} kT")
print(f"gap D = {D:.1f} nm; d = D/L0 = {d:.4f}")
for n in (n_low, n_low + 1):
    s = strain_ratio(d, n)
    print(f"n = {n}: period {D/n:.2f} nm, strain {s:.4f} g = {s*g:.4f} mN/m")
print(f"n = {n_low+0.5}: strain {odd_strain/g:.4f} g = {odd_strain:.4f} mN/m")
print(f"best A-wetting parallel state: n = {n_best}")
print(f"threshold selectivity = {ratio:.4f} g = {threshold:.4f} mN/m")
print(f"threshold in other units = {threshold/boltzmann/T*1e-21:.4f} kT/nm^2")
for s in trial_selectivities:
    e = threshold - s
    print(f"selectivity {s:.1f} mN/m: parallel - perp. = {e:+.4f} mN/m")
print(f"perpendicular window around this gap at {low_trial:.1f} mN/m: "
      f"{edge_low:.2f} to {edge_high:.2f} nm")
for n in (1, 2, 3, 4):
    y = worst_gap(n)
    print(f"peak {n}/{n+1}: d = {y:.4f}, threshold/g = "
          f"{threshold_ratio(y):.4f}, 3/(4d) = {3/(4*y):.4f}")
print(f"largest threshold/g for d from 0.5 to 12 = {s_scan.max():.4f}")
print(f"bending: interface shift at wall = {shift[0]:.2f} nm")
print(f"bending: energy gain at threshold = {bend_gain:.4f} mN/m")
print(f"bending: estimated threshold = {threshold_bent:.4f} mN/m")
print(f"junction entropy alone: period = {L_log:.2f} nm")
print(f"junction entropy alone: gap at same d = {d*L_log:.2f} nm")
print(f"junction entropy alone: threshold = {threshold_log:.4f} mN/m")
print(f"line tension that removes threshold = {line_kill:.3f} pN")
print(f"line tension that favours n = {n_low+0.5}: {line_odd:.3f} pN")
print(f"natural line-tension scale g*xi = {g*xi:.3f} pN")
print(f"strain stress in parallel film = {stress:.4f} MPa")
print(f"bulk modulus, rough input = {bulk_modulus:.0f} MPa")
print(f"compressibility energy = {compress:.2e} mN/m")
print(f"threshold energy per L0^2 patch = {threshold*L0**2/kT:.1f} kT")
print(f"n = {n_low+0.5} strain per L0^2 patch = {odd_strain*L0**2/kT:.1f} kT")
print("all assertions hold")
```

Running it gives:

```
segments per chain N = 1000
statistical segment length b = 0.70 nm
segment volume v = 0.16 nm^3
interaction parameter chi = 0.040; chi*N = 40
temperature = 463 K; kT = 6.392 zJ
stretching coefficient by quadrature = 1.233701
interfacial tension g, formula = 2.283 mN/m
interfacial tension g, grid = 2.283 mN/m
interface half-width xi = 1.43 nm; 2 xi/L0 = 0.064
bulk period L0 = 44.95 nm
bulk energy density 3g/L0 = 0.1524 MPa
bulk energy per chain = 3.81 kT
gap D = 105.0 nm; d = D/L0 = 2.3361
n = 2: period 52.50 nm, strain 0.1789 g = 0.4086 mN/m
n = 3: period 35.00 nm, strain 0.4083 g = 0.9323 mN/m
n = 2.5: strain 0.0315 g = 0.0720 mN/m
best A-wetting parallel state: n = 2
threshold selectivity = 0.1789 g = 0.4086 mN/m
threshold in other units = 0.0639 kT/nm^2
selectivity 0.2 mN/m: parallel - perp. = +0.2086 mN/m
selectivity 0.6 mN/m: parallel - perp. = -0.1914 mN/m
perpendicular window around this gap at 0.2 mN/m: 100.55 to 121.31 nm
peak 1/2: d = 1.3867, threshold/g = 0.5065, 3/(4d) = 0.5408
peak 2/3: d = 2.4329, threshold/g = 0.3014, 3/(4d) = 0.3083
peak 3/4: d = 3.4522, threshold/g = 0.2148, 3/(4d) = 0.2173
peak 4/5: d = 4.4629, threshold/g = 0.1669, 3/(4d) = 0.1681
largest threshold/g for d from 0.5 to 12 = 0.6250
bending: interface shift at wall = 2.01 nm
bending: energy gain at threshold = 0.0366 mN/m
bending: estimated threshold = 0.4536 mN/m
junction entropy alone: period = 39.09 nm
junction entropy alone: gap at same d = 91.33 nm
junction entropy alone: threshold = 0.3107 mN/m
line tension that removes threshold = 4.591 pN
line tension that favours n = 2.5: 0.809 pN
natural line-tension scale g*xi = 3.263 pN
strain stress in parallel film = 0.0516 MPa
bulk modulus, rough input = 1000 MPa
compressibility energy = 1.40e-04 mN/m
threshold energy per L0^2 patch = 129.1 kT
n = 2.5 strain per L0^2 patch = 22.8 kT
all assertions hold
```
